**Fano profile of two coupled classical oscillators**

A damped, driven oscillator (frequency $\omega_1$, damping $\gamma$) coupled with strength $\kappa$ to an undamped one (frequency $\omega_2$) has a steady amplitude $X_1$ that vanishes exactly at $\omega=\omega_2$. Near $\omega_2$, $|X_1|^2$ follows $(q+\varepsilon)^2/(1+\varepsilon^2)$ times the uncoupled response, with $q=(\omega_2^2-\omega_1^2)/(\gamma\omega_2)$, $\varepsilon=2(\omega-\omega_2)/\Gamma-q$ and $\Gamma=\kappa^2\gamma/[(\omega_1^2-\omega_2^2)^2+\gamma^2\omega_2^2]$. The program asserts the zero at three couplings and compares the identity with frequency-dependent parameters with a direct linear solve. It also asserts that the error of the constant-parameter profile falls about fourfold when $\kappa$ is halved, and that the narrow complex pole and the width of the undriven oscillator's response agree with the formulas to within a few times $\Gamma/\gamma$. Further assertions cover the power maximum at the undamped normal mode, the side on which it lies, the symmetric dip at equal frequencies, the decay of the transient and the filling of the zero by a second damping. For the model parameters the output shows $q=1.136$, $\Gamma=0.0139$ eV, a zero at 5.6 eV and a power maximum 0.0137 eV above it.

## Program and output

```python
"""
Result under test: a driven, damped oscillator 1 coupled to an undamped
oscillator 2 responds near the narrow mode as
    |X1|^2 = |X1_background|^2 (q + eps)^2 / (1 + eps^2),
    eps = (omega - omega_r)/(Gamma/2),  omega_r = omega_2 + q Gamma/2,
    q = (omega_2^2 - omega_1^2)/(gamma omega_2),
    Gamma = kappa^2 gamma/((omega_1^2-omega_2^2)^2 + gamma^2 omega_2^2),
and X1 vanishes exactly at omega = omega_2.
Equations of motion (atomic units, unit mass):
    x1'' + gamma x1' + omega_1^2 x1 + kappa x2 = f cos(omega t)
    x2'' + gamma_2 x2' + omega_2^2 x2 + kappa x1 = 0
with gamma_2 = 0 unless stated, and x_j = Re[X_j exp(-i omega t)].
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

EV = 1.0 / constants.value("Hartree energy in eV")
ANG = 1e-10 / constants.value("Bohr radius")

w1, w2, gamma = 5.0 * EV, 5.6 * EV, 1.0 * EV
kappa = 1.0 * EV**2
force = 0.01 * EV / ANG


def amplitudes(omega, w2=w2, kappa=kappa, gamma2=0.0):
    """Steady complex amplitudes from a direct linear solve."""
    omega = np.atleast_1d(np.asarray(omega, dtype=float))
    matrix = np.zeros((omega.size, 2, 2), dtype=complex)
    matrix[:, 0, 0] = w1**2 - omega**2 - 1j * gamma * omega
    matrix[:, 1, 1] = w2**2 - omega**2 - 1j * gamma2 * omega
    matrix[:, 0, 1] = matrix[:, 1, 0] = kappa
    rhs = np.zeros((omega.size, 2, 1), dtype=complex)
    rhs[:, 0, 0] = force
    solution = np.linalg.solve(matrix, rhs)[:, :, 0]
    return solution[:, 0], solution[:, 1]


def profile_parameters(w2=w2, kappa=kappa):
    q = (w2**2 - w1**2) / (gamma * w2)
    width = kappa**2 * gamma / ((w1**2 - w2**2)**2 + (gamma * w2)**2)
    return q, width, w2 + q * width / 2


def motion_amplitude(omega, cycles, substeps=64):
    """Propagate from rest, then project x1 on exp(-i omega t)."""
    gen = np.zeros((6, 6))  # x1, v1, x2, v2, cos, sin
    gen[0, 1] = gen[2, 3] = 1.0
    gen[1, [0, 1, 2, 4]] = [-w1**2, -gamma, -kappa, force]
    gen[3, [0, 2]] = [-kappa, -w2**2]
    gen[4, 5], gen[5, 4] = -omega, omega
    dt = 2 * np.pi / omega / substeps
    step = expm(gen * dt)
    state = np.array([0.0, 0.0, 0.0, 0.0, 1.0, 0.0])
    state = np.linalg.matrix_power(step, substeps * cycles) @ state
    total = 0.0
    for n in range(substeps):
        total += state[0] * np.exp(1j * omega * n * dt)
        state = step @ state
    return 2 * total / substeps


def work_rate(omega, **kw):
    """Cycle-averaged force times velocity."""
    x1, _ = amplitudes(omega, **kw)
    return 0.5 * np.real(force * (-1j * np.asarray(omega) * x1))


q, width, wr = profile_parameters()
small = width / gamma
background = np.abs(amplitudes(w2, kappa=0.0, gamma2=gamma)[0][0])

# Exact zero and cancellation of the drive, at several couplings
for factor in (0.3, 1.0, 5.0):
    x1, x2 = amplitudes(w2, kappa=factor * kappa)
    assert abs(x1[0]) < 1e-12 * background
    assert abs(x2[0] * factor * kappa / force - 1) < 1e-10
x2_zero = abs(amplitudes(w2)[1][0])

# Profile identity with frequency-dependent parameters, far from and near w2
grid = np.linspace(0.5, 10.0, 400) * EV
d_abs2 = (w1**2 - grid**2)**2 + (gamma * grid)**2
q_run = (grid**2 - w1**2) / (gamma * grid)
e_run = (grid**2 - w2**2) * d_abs2 / (kappa**2 * gamma * grid) - q_run
identity = force**2 / d_abs2 * (q_run + e_run)**2 / (1 + e_run**2)
assert np.allclose(np.abs(amplitudes(grid)[0])**2, identity,
                   rtol=1e-8, atol=1e-12 * background**2)

# Error of the frozen profile at fixed range of eps is first order in width
eps_grid = np.linspace(-5, 5, 2001)
errors = []
for factor in (1.0, 0.5, 0.25):
    qk, wk, rk = profile_parameters(kappa=factor * kappa)
    x1, _ = amplitudes(rk + eps_grid * wk / 2, kappa=factor * kappa)
    frozen = (qk + eps_grid)**2 / (1 + eps_grid**2)
    errors.append(np.max(np.abs(np.abs(x1)**2 / background**2 - frozen)))
assert abs(errors[1] / errors[2] - 4) < 0.3

# Narrow complex pole of the coupled equations
poly = np.polymul([-1, -1j * gamma, w1**2], [-1, 0, w2**2])
poly[-1] -= kappa**2
poles = np.roots(poly)
pole = poles[np.argmin(np.abs(poles - w2))]
shift = (wr - w2) - 0.5j * width
assert abs(pole - w2 - shift) < 3 * small * abs(shift)

# Full width at half maximum of the undriven oscillator's response
fine = wr + np.linspace(-10, 10, 200001) * width
x2_square = np.abs(amplitudes(fine)[1])**2
above = fine[x2_square >= x2_square.max() / 2]
fwhm = above[-1] - above[0]
assert abs(fwhm / width - 1) < 3 * small

# Maximum of absorbed power against undamped normal modes
modes = np.sqrt(np.linalg.eigvalsh([[w1**2, kappa], [kappa, w2**2]]))
best = minimize_scalar(lambda w: -work_rate(w)[0] / (force**2 / gamma),
                       bounds=(w2, w2 + 8 * width), method="bounded",
                       options={"xatol": 1e-12})
w_peak = best.x
power_ratio = -2 * best.fun
assert abs(w_peak - modes[1]) < 1e-4 * width
assert abs(power_ratio - 1) < 1e-9
peak_offset = width * (1 + q**2) / (2 * q)
repulsion = kappa**2 / (2 * w2 * (w2**2 - w1**2))
relative_error = 2 * kappa**2 / (w2**2 - w1**2)**2
assert abs((modes[1] - w2) / peak_offset - 1) < relative_error
assert abs((modes[1] - w2) / repulsion - 1) < relative_error
x1_all = amplitudes(grid)[0]
assert np.allclose(work_rate(grid), 0.5 * gamma * grid**2
                   * np.abs(x1_all)**2, rtol=1e-8,
                   atol=1e-12 * force**2 / gamma)

# The peak changes side when the narrow mode lies below the broad one
w2_low = 4.5 * EV
q_low, width_low, _ = profile_parameters(w2=w2_low)
for centre, qq, ww in ((w2, q, width), (w2_low, q_low, width_low)):
    scan = centre + np.linspace(-6, 6, 4001) * ww
    top = scan[np.argmax(work_rate(scan, w2=centre))]
    assert np.sign(top - centre) == np.sign(qq)

# Equal frequencies: symmetric dip with half depth at half the width
k_dip = kappa / 4
q_dip, width_dip, _ = profile_parameters(w2=w1, kappa=k_dip)
sides = w1 + np.array([-0.5, 0.5]) * width_dip
dip = np.abs(amplitudes(sides, w2=w1, kappa=k_dip)[0])**2
dip /= (force / (gamma * w1))**2
assert q_dip == 0 and np.all(np.abs(dip - 0.5) < 3 * width_dip / gamma)

# Time propagation: steady values and decay of the transient
x1_peak = abs(motion_amplitude(modes[1], 6000))
assert abs(x1_peak / (force / (gamma * modes[1])) - 1) < 1e-6
x1_late = abs(motion_amplitude(w2, 6000))
assert x1_late < 1e-7 * background
x1_10, x1_200, x1_400 = [abs(motion_amplitude(w2, n))
                         for n in (10, 200, 400)]
decay = np.log(x1_200 / x1_400) / (200 * 2 * np.pi / w2)
assert abs(decay / (width / 2) - 1) < 0.05

# Damping of the second oscillator fills the zero
gamma2 = 0.002 * EV
filled = (abs(amplitudes(w2, gamma2=gamma2)[0][0]) / background)**2
filled_formula = gamma2**2 / ((gamma2 + width)**2 + (q * width)**2)
assert abs(filled / filled_formula - 1) < 1e-9

print(f"broad mode hbar*omega_1 = {w1/EV:.3f} eV")
print(f"narrow mode hbar*omega_2 = {w2/EV:.3f} eV")
print(f"damping hbar*gamma = {gamma/EV:.3f} eV")
print(f"coupling hbar^2*kappa = {kappa/EV**2:.3f} eV^2")
print(f"force amplitude f = {force*ANG/EV:.3f} eV/angstrom")
print(f"asymmetry q = {q:.4f} (dimensionless)")
print(f"width Gamma = {width/EV:.6f} eV")
print(f"width Gamma converted = {width:.4e} hartree")
print(f"Gamma/gamma = {small:.5f} (dimensionless)")
print(f"shift omega_r - omega_2 = {(wr-w2)/EV:.6f} eV")
print(f"profile centre omega_r = {wr/EV:.6f} eV")
print(f"pole real part = {pole.real/EV:.6f} eV")
print(f"pole width, -2 Im = {-2*pole.imag/EV:.6f} eV")
print(f"measured FWHM of |X2|^2 = {fwhm/EV:.6f} eV")
print(f"exact zero of X1 = {w2/EV:.6f} eV")
print(f"peak offset from profile = {peak_offset/EV:.6f} eV")
print(f"peak offset, normal mode = {(modes[1]-w2)/EV:.6f} eV")
print(f"power maximum found at = {w_peak/EV:.6f} eV")
print(f"maximum power/(f^2/(2 gamma)) = {power_ratio:.8f} (dimensionless)")
print(f"profile height 1+q^2 = {1+q**2:.4f} (dimensionless)")
print(f"background |X1| at omega_2 = {background/ANG:.6f} angstrom")
print(f"|X1| at power maximum = {x1_peak/ANG:.6f} angstrom")
print(f"|X2| at zero of X1 = {x2_zero/ANG:.6f} angstrom")
print("table: eps, offset from omega_2 (eV), exact ratio, profile ratio")
for eps in (-3.0, -q, 0.0, 1 / q, 3.0):
    w = wr + eps * width / 2
    ratio = (abs(amplitudes(w)[0][0]) / background)**2
    formula = (q + eps)**2 / (1 + eps**2)
    print(f"  {eps:8.4f} {(w-w2)/EV:10.6f} {ratio:8.4f} {formula:8.4f}")
for factor, error in zip((1.0, 0.5, 0.25), errors):
    print(f"max profile error, |eps|<=5, kappa*{factor:.2f} = {error:.5f}"
          " (dimensionless)")
print(f"|X1| at omega_2 after 10 cycles = {x1_10/ANG:.6f} angstrom")
print(f"|X1| at omega_2 after 200 cycles = {x1_200/ANG:.6f} angstrom")
print(f"|X1| at omega_2 after 400 cycles = {x1_400/ANG:.6f} angstrom")
print(f"transient decay rate times hbar = {decay/EV:.6f} eV")
print(f"Gamma/2 = {width/2/EV:.6f} eV")
print(f"narrow mode moved below: omega_2 = {w2_low/EV:.3f} eV")
print(f"q for that mode = {q_low:.4f} (dimensionless)")
print(f"second damping hbar*gamma_2 = {gamma2/EV:.4f} eV")
print(f"filled zero |X1/X1_0|^2 = {filled:.6f} (dimensionless)")
print("verified")
```

Output:

```
broad mode hbar*omega_1 = 5.000 eV
narrow mode hbar*omega_2 = 5.600 eV
damping hbar*gamma = 1.000 eV
coupling hbar^2*kappa = 1.000 eV^2
force amplitude f = 0.010 eV/angstrom
asymmetry q = 1.1357 (dimensionless)
width Gamma = 0.013926 eV
width Gamma converted = 5.1176e-04 hartree
Gamma/gamma = 0.01393 (dimensionless)
shift omega_r - omega_2 = 0.007908 eV
profile centre omega_r = 5.607908 eV
pole real part = 5.607974 eV
pole width, -2 Im = 0.013647 eV
measured FWHM of |X2|^2 = 0.013649 eV
exact zero of X1 = 5.600000 eV
peak offset from profile = 0.014039 eV
peak offset, normal mode = 0.013691 eV
power maximum found at = 5.613691 eV
maximum power/(f^2/(2 gamma)) = 1.00000000 (dimensionless)
profile height 1+q^2 = 2.2898 (dimensionless)
background |X1| at omega_2 = 0.008992 angstrom
|X1| at power maximum = 0.013574 angstrom
|X2| at zero of X1 = 0.076200 angstrom
table: eps, offset from omega_2 (eV), exact ratio, profile ratio
   -3.0000  -0.012981   0.3540   0.3476
   -1.1357   0.000000   0.0000   0.0000
    0.0000   0.007908   1.3100   1.2898
    0.8805   0.014039   2.2764   2.2898
    3.0000   0.028796   1.6109   1.7104
max profile error, |eps|<=5, kappa*1.00 = 0.12992 (dimensionless)
max profile error, |eps|<=5, kappa*0.50 = 0.03349 (dimensionless)
max profile error, |eps|<=5, kappa*0.25 = 0.00843 (dimensionless)
|X1| at omega_2 after 10 cycles = 0.008232 angstrom
|X1| at omega_2 after 200 cycles = 0.001926 angstrom
|X1| at omega_2 after 400 cycles = 0.000416 angstrom
transient decay rate times hbar = 0.006831 eV
Gamma/2 = 0.006963 eV
narrow mode moved below: omega_2 = 4.500 eV
q for that mode = -1.0556 (dimensionless)
second damping hbar*gamma_2 = 0.0020 eV
filled zero |X1/X1_0|^2 = 0.007940 (dimensionless)
verified
```
